# First-Order Splitting of 2p± Donor Levels by Unequal Transverse Masses

## Problem

An electron bound to a singly charged donor moves in one parabolic conduction valley with three principal masses. With energies measured from the valley edge, its envelope function obeys

$$
H=\tfrac12\left(\alpha_x p_x^2+\alpha_y p_y^2+\alpha_z p_z^2\right)-\frac{e^2}{4\pi\varepsilon_0\varepsilon r},\qquad \alpha_i=\frac1{m_i}.
$$

The $z$ axis is the heavy axis, and the transverse inverse masses $\alpha_x$ and $\alpha_y$ are nearly equal. If they were equal, the states 2p₊ and 2p₋, with angular momentum $\pm\hbar$ about $z$, would be degenerate.

(a) Find the splitting of this pair to first order in $\alpha_x-\alpha_y$, identify the two states, and say which lies higher.

(b) Reduce the result to a closed form with an ellipsoidal 2p function. Examine the limits of a spherical valley and of an infinitely heavy $z$ axis.

(c) Evaluate the splitting for rough 4H-SiC values: $m_x=0.31\,m_0$ (direction M–K), $m_y=0.33\,m_0$ (M–L, the crystal $c$ axis), $m_z=0.58\,m_0$ (M–Γ), and a single permittivity $\varepsilon=9.799$. This is the geometric mean of 9.7, 9.7 and 10.0, the last value belonging to the $c$ axis.

(d) Judge which neglected effects could change the answer.

## Solution

### (a) The splitting

**Separating the perturbation.** Define

$$
\alpha_t=\tfrac12(\alpha_x+\alpha_y),\qquad \Delta=\alpha_x-\alpha_y .
$$

Then $\alpha_x=\alpha_t+\Delta/2$ and $\alpha_y=\alpha_t-\Delta/2$, so $H=H_0+W$ with

$$
H_0=\tfrac12\alpha_t(p_x^2+p_y^2)+\tfrac12\alpha_z p_z^2-\frac{e^2}{4\pi\varepsilon_0\varepsilon r},
\qquad
W=\tfrac14\Delta\,(p_x^2-p_y^2).
$$

$H_0$ is symmetric under rotations about $z$. Its 2p± states have the form $f(\rho,z)e^{\pm i\varphi}$ with the same real $f$, even in $z$. Their Fourier transforms are likewise $g(k_\rho,k_z)e^{\pm i\phi}$, with one common $g$ and with $\phi$ the azimuth of $\mathbf k$. Let $g$ be normalized.

**The two-by-two block.** In momentum space $p_x^2-p_y^2=\hbar^2k_\rho^2\cos2\phi$. The diagonal elements of $W$ contain the average of $\cos2\phi$ over a full circle, which is zero. The off-diagonal element is

$$
W_{+-}=\tfrac14\Delta\int |g|^2\hbar^2k_\rho^2\cos(2\phi)\,e^{-2i\phi}\,d^3k
=\tfrac18\Delta\,\langle p_\rho^2\rangle ,
$$

because the average of $\cos(2\phi)e^{-2i\phi}$ is $\tfrac12$. Here $\langle p_\rho^2\rangle=\langle p_x^2+p_y^2\rangle$ is taken in the unperturbed 2p± state.

The state 2p₀ does not enter: it is odd in $z$, the pair is even, and $W$ preserves this parity. The block therefore has zero diagonal and equal real off-diagonal elements. Its eigenvalues are $\pm W_{+-}$, with eigenvectors

$$
\frac{\psi_++\psi_-}{\sqrt2}\propto f\cos\varphi\equiv 2p_x,\qquad
\frac{\psi_+-\psi_-}{\sqrt2\,i}\propto f\sin\varphi\equiv 2p_y .
$$

The first has energy shift $+W_{+-}$ and the second $-W_{+-}$. Hence

$$
E(2p_x)-E(2p_y)=\frac{\alpha_x-\alpha_y}{4}\,\langle p_\rho^2\rangle. \tag{1}
$$

**What the inverse masses leave open.** The average in (1) depends on the whole axial problem. It can be obtained from the axial energy alone. By the Hellmann–Feynman theorem, at fixed $\alpha_z$ and $\varepsilon$,

$$
\frac{\partial E_{2p\pm}}{\partial\alpha_t}=\left\langle\frac{\partial H_0}{\partial\alpha_t}\right\rangle=\tfrac12\langle p_\rho^2\rangle .
$$

With the transverse kinetic energy $T_\perp=\tfrac12\alpha_t\langle p_\rho^2\rangle$, equation (1) becomes

$$
\boxed{\;E(2p_x)-E(2p_y)=\tfrac12(\alpha_x-\alpha_y)\frac{\partial E_{2p\pm}}{\partial\alpha_t}
=\frac{\alpha_x-\alpha_y}{\alpha_x+\alpha_y}\,T_\perp\;} \tag{2}
$$

If $x$ is the lighter axis, $\alpha_x>\alpha_y$ and 2pₓ is the higher, less strongly bound state. A p function has more momentum along its lobe than across it, so a lobe along the light axis costs more kinetic energy.

**Range of validity.** First-order theory requires the splitting to be small compared with the distance to other levels that $W$ can mix in. There is also a symmetry that helps. Exchanging the names $x$ and $y$ reverses both $\Delta$ and the energy difference, at fixed $\alpha_t$ and $\alpha_z$. The difference is therefore odd in $\Delta$, and in its power series the first correction to (2) is cubic. This uses the mean $\alpha_t$ as the reference point.

### (b) Closed form and two limits

**Trial function.** Use

$$
\psi_\pm\propto(x\pm iy)e^{-s},\qquad s^2=\frac{x^2+y^2}{a^2}+\frac{z^2}{b^2},\qquad \beta=\frac{b^2}{a^2}<1 .
$$

In the scaled coordinates $(x/a,y/a,z/b)$ this is the isotropic function $s\,e^{-s}Y_{1,\pm1}$. Let $\mathbf q$ be the wave vector conjugate to these coordinates. The radial function $u=s^2e^{-s}$ satisfies

$$
-u''+\frac{2}{s^2}u=\left(\frac4s-1\right)u ,
$$

so $\langle q^2\rangle=4\langle1/s\rangle-1$. The radial average is

$$
\left\langle\frac1s\right\rangle=\frac{\int_0^\infty s^3e^{-2s}ds}{\int_0^\infty s^4e^{-2s}ds}=\frac{3/8}{3/4}=\frac12,
$$

which gives $\langle q^2\rangle=1$. The directions of $\mathbf q$ are distributed as $1-\mu^2$, where $\mu$ is the cosine of the angle to $z$. Thus

$$
\langle\mu^2\rangle=\frac{\int_{-1}^1\mu^2(1-\mu^2)d\mu}{\int_{-1}^1(1-\mu^2)d\mu}=\frac{4/15}{4/3}=\frac15 .
$$

One fifth of $\langle q^2\rangle$ lies along $z$ and four fifths across it. Returning to the original coordinates,

$$
\langle k_\rho^2\rangle=\frac4{5a^2},\qquad \langle k_z^2\rangle=\frac1{5b^2}.
$$

Inserting the first average in (1) gives

$$
E(2p_x)-E(2p_y)=\frac{\hbar^2(\alpha_x-\alpha_y)}{5a^2}. \tag{3}
$$

**Finding the radius.** Let $m_t=1/\alpha_t$. Measure length in $a^*=4\pi\varepsilon_0\varepsilon\hbar^2/(m_te^2)$ and energy in $2R^*$, where $R^*=\hbar^2/(2m_ta^{*2})$ is the effective Rydberg. Set $\gamma=\alpha_z/\alpha_t=m_t/m_z$.

For the potential, $r=as\sqrt{1-\eta^2\mu^2}$ with $\eta^2=1-\beta$. Therefore

$$
\left\langle\frac1r\right\rangle=\frac{I}{2a},\qquad
I=\frac32\int_0^1\frac{1-\mu^2}{\sqrt{1-\eta^2\mu^2}}\,d\mu .
$$

The substitution $\eta\mu=\sin\theta$ turns the two parts into integrals of $1$ and $\sin^2\theta$, with the result

$$
I=\frac32\left[\frac{\arcsin\eta}{\eta}-\frac{\arcsin\eta-\eta\sqrt\beta}{2\eta^3}\right].
$$

The energy is then

$$
E(a,\beta)=\frac{A}{a^2}-\frac{I}{2a},\qquad A=\frac25+\frac{\gamma}{10\beta}.
$$

Setting $\partial E/\partial a=-2A/a^3+I/(2a^2)=0$ gives

$$
a=\frac{4A}{I},\qquad E=-\frac{I^2}{16A}. \tag{4}
$$

The remaining parameter $\beta$ is chosen to minimize this energy.

**Spherical valley.** For $\gamma=1$ the trial function with $\beta=1$ is the hydrogenic 2p solution. Then $I=1$, $A=\tfrac12$ and $a=2$. The transverse kinetic energy is $2/(5a^2)=1/10$ in units of $2R^*$, or $R^*/5$, so

$$
E(2p_x)-E(2p_y)=\frac{\alpha_x-\alpha_y}{\alpha_x+\alpha_y}\,\frac{R^*}{5}
=\frac{m_t(\alpha_x-\alpha_y)}{10}\,R^* .
$$

**Infinitely heavy $z$ axis.** As $\gamma\to0$ the electron settles into the plane $z=0$. The lowest state with unit angular momentum there is $\rho e^{-\kappa\rho}e^{\pm i\varphi}$. Acting on its radial part with the two-dimensional kinetic operator gives

$$
-\tfrac12\left(\frac{d^2}{d\rho^2}+\frac1\rho\frac{d}{d\rho}-\frac1{\rho^2}\right)\rho e^{-\kappa\rho}
=\left(\tfrac32\kappa-\tfrac12\kappa^2\rho\right)e^{-\kappa\rho}.
$$

This must equal $(1+E\rho)e^{-\kappa\rho}$, so $\kappa=2/3$ and $E=-2/9$. No kinetic energy remains along $z$ in the limit, and the Coulomb virial theorem gives $T_\perp=-E=2/9$ in units of $2R^*$, or $4R^*/9$. At fixed $m_t$, $\varepsilon$ and mass contrast, the splitting is $20/9$ times its spherical value.

The ellipsoidal function is less accurate here. With $\beta\to0$ and $\gamma/\beta\to0$ one finds $I=3\pi/8$, $A=2/5$ and $E=-0.217$, about 2.4% short of the binding energy $2/9$. Formula (2) itself holds in both limits; the approximation lies in (3) with the variational radius.

### (c) Values for 4H-SiC

**Mass contrast and units.** The transverse inverse masses are $3.2258/m_0$ and $3.0303/m_0$. Hence

$$
m_t=\frac{2m_0}{3.2258+3.0303}=0.3197\,m_0,\qquad
\frac{\alpha_x-\alpha_y}{\alpha_x+\alpha_y}=\frac{0.1955}{6.2561}=0.03125 .
$$

The heavy-axis ratio is $\gamma=0.3197/0.58=0.5512$. The effective units are $a^*=1.622$ nm and $R^*=45.30$ meV.

**Radius and energies.** Minimization gives $\beta=0.6870$ and $I=1.0350$. From (4),

$$
A=0.4+\frac{0.05512}{0.6870}=0.4802,\qquad
a=\frac{4(0.4802)}{1.0350}\,a^*=1.856\,a^*=3.01\ \text{nm}.
$$

The other radius is $b=a\sqrt\beta=2.50$ nm. The binding energy of the axial pair is

$$
-E=\frac{(1.0350)^2}{16(0.4802)}\,(90.60\ \text{meV})=12.63\ \text{meV},
$$

and its transverse kinetic energy is

$$
T_\perp=\frac{2}{5(1.856)^2}\,(90.60\ \text{meV})=10.52\ \text{meV}.
$$

**Splitting.** Equation (2) now gives

$$
E(2p_x)-E(2p_y)=0.03125\times10.52\ \text{meV}=0.33\ \text{meV},
$$

or about 2.7 cm⁻¹. The state with its lobe along the $c$ axis, 2p_y, is the lower one.

The spherical formula with the same $m_t$ gives 0.28 meV. The heavier $z$ mass raises the splitting through the radius: $A$ falls below $\tfrac12$ and $I$ rises above 1, and both changes make $a$ smaller than $2a^*$. A smaller transverse radius means a larger transverse kinetic energy.

**Independent calculation.** The full Hamiltonian with three unequal masses was also diagonalized in a basis of Gaussian functions, without using perturbation theory. It gives 0.3288 meV, against 0.3288 meV from (3) and 0.3286 meV from (2) with the numerically computed $T_\perp$. The agreement concerns the solution of this model; the rough masses do not justify four digits for the material.

The conditions for first-order theory are met. The next level of the same reflection symmetry lies 6.96 meV above the pair, far more than the splitting. The 2p₀ level is 3.31 meV below it and does not mix. When the contrast $(\alpha_x-\alpha_y)/(\alpha_x+\alpha_y)$ is raised to 0.2 at fixed $\alpha_t$ and $\alpha_z$, the full splitting exceeds the first-order value by 2.5%.

### (d) What the model leaves out

**Anisotropic screening.** The donor potential $\Phi$ in the crystal obeys

$$
\varepsilon_0\sum_i\varepsilon_i\frac{\partial^2\Phi}{\partial x_i^2}=-e\,\delta(\mathbf r).
$$

Let $\bar\varepsilon=(\varepsilon_x\varepsilon_y\varepsilon_z)^{1/3}$ and $c_i=\bar\varepsilon/\varepsilon_i$, so that $c_xc_yc_z=1$. In the coordinates $u_i=\sqrt{c_i}\,x_i$, each second derivative acquires a factor $c_i$, each product $\varepsilon_ic_i$ equals $\bar\varepsilon$, and the volume element is unchanged. The potential becomes $e/(4\pi\varepsilon_0\bar\varepsilon u)$. The kinetic energy keeps its form with

$$
\alpha_i\rightarrow\alpha_i\,\frac{\bar\varepsilon}{\varepsilon_i}.
$$

The previous formulas therefore apply with these replaced inverse masses. For $\varepsilon_x=9.7$ and $\varepsilon_y=10.0$ the new contrast is

$$
\frac{1/(0.31\times9.7)-1/(0.33\times10.0)}{1/(0.31\times9.7)+1/(0.33\times10.0)}=0.0465 .
$$

Equation (3) then gives 0.49 meV, and diagonalization with the anisotropic potential also gives 0.49 meV. A difference of only 3% between the permittivities raises the splitting by about half. The result is correspondingly sensitive to the values chosen: with 9.76 across $c$ and 10.32 along $c$, a pair also quoted for 4H-SiC, the same model gives 0.61 meV, against 0.32 meV with isotropic screening. At equal distance the attraction is stronger along $c$, since $c_y<1$ makes $u$ smaller there. This lowers 2p_y, in the same sense as its heavier mass does.

**Uncertain masses.** The splitting depends on a small difference of two similar numbers. With isotropic screening, lowering $m_y$ from 0.33 to 0.32 $m_0$ and holding the other masses fixed reduces it from 0.33 to 0.17 meV. An error of 3% in either transverse mass thus changes the result by about half, upward or downward, while the same error in $m_z$ changes it by less than 1%.

**Nonparabolicity.** In 4H-SiC a second conduction band lies roughly $G=120$ meV above the first at M. Coupling between bands can add a quartic term to the dispersion. Its strength and sign are not determined by the three masses. For a crude scale, take a term of magnitude $(\hbar^2\alpha_yk_y^2/2)^2/G$, acting along $c$.

The required average follows from the trial function. Since $\nabla_s^2\psi=(1-4/s)\psi$ and $\langle1/s^2\rangle=1/3$,

$$
\langle q^4\rangle=1-8\cdot\tfrac12+16\cdot\tfrac13=\tfrac73 .
$$

The angular average of $n_y^4$, with $\mathbf n=\mathbf q/q$, is $3/7$ in 2p_y and $3/35$ in 2pₓ. The difference of $\langle q_y^4\rangle$ is therefore $\tfrac73\cdot\tfrac{12}{35}=\tfrac45$, and the two levels shift relative to each other by

$$
\frac45\,\frac1G\left(\frac{\hbar^2\alpha_y}{2a^2}\right)^2
=\frac{0.8\,(12.7\ \text{meV})^2}{120\ \text{meV}}\approx1.1\ \text{meV}.
$$

This is a strong-coupling scale, not a correction to be added. In a two-band model with coupling $Pk_y$ the leading interband quartic term is $P^4k_y^4/G^3$. It reaches the assumed size only if the coupling contributes a curvature as large as the whole $c$-axis curvature, which has not been shown here. With the same $G$, the saturating form $E(1+E/G)=\hbar^2\alpha_yk_y^2/2$ gives 0.66 meV. A coefficient of the order of the inverse fundamental gap, about 0.3 eV⁻¹ instead of $1/G=8.3$ eV⁻¹, gives only 0.04 meV. Nonparabolicity could therefore reverse the order of the levels only if the two conduction bands couple strongly along $c$; otherwise it is a modest correction.

**Charged neighbours.** In partly compensated material, another ionized donor at distance $R$ along $x$ produces a quadrupole energy of magnitude

$$
\frac{e^2}{4\pi\varepsilon_0\varepsilon R^3}\left|x^2-\tfrac12(y^2+z^2)\right|.
$$

For the trial function $\langle s^2\rangle=15/2$, and the lobe direction carries $3/5$ of it against $1/5$ for the other transverse direction. Thus $\langle x^2\rangle$ differs by $3a^2$ between 2pₓ and 2p_y, $\langle y^2\rangle$ differs by $-3a^2$, and the bracket by $4.5a^2$. For $10^{15}$ ionized donors per cm³ the mean-spacing radius is 62 nm, and the resulting splitting is 0.025 meV. It grows in proportion to density and would match 0.33 meV near $1.3\times10^{16}$ cm⁻³. These figures concern the quadrupole term alone. The neighbour's uniform field acts in second order and is not included, but it need not be smaller: it mixes 2pₓ with 2s, which is degenerate with 2p in a spherical valley, so a moderate mass anisotropy leaves only a small energy denominator. In this model 2s lies 1.4 meV below 2pₓ (the short-range potential would shift it). The second-order term raises 2pₓ relative to 2p_y by 0.015 meV at $10^{15}$ cm⁻³, opposite to the quadrupole term of an ionized donor. It grows as the $4/3$ power of the density and equals the quadrupole term near $5\times10^{15}$ cm⁻³. At $1.3\times10^{16}$ cm⁻³ the field coupling is 0.6 of the 2s–2pₓ gap, so that density is not a threshold for the total effect of neighbours.

**The real donor.** The masses and permittivities used here are rough typical values for 4H-SiC. The donor's short-range potential and the coupling between equivalent valleys are omitted; the p envelope vanishes at the donor site, which weakens their effect. Temperature matters for observation: $k_BT$ is 25.9 meV at 300 K, twice the 2p± binding energy, and 0.86 meV at 10 K. For the masses used here, mass anisotropy contributes about 0.33 meV in the parabolic model, and screening anisotropy adds about half as much for the permittivities 9.7 and 10.0, or nearly as much again for 9.76 and 10.32. Errors of several percent in the transverse masses could cancel the first contribution or reverse its sign. A reliable line separation therefore requires accurate masses and permittivities and the nonparabolic band structure. The numerical output below lists the values used.

## Numbers as computed

```
INPUTS (rough 4H-SiC values)
mass x, M-K: 0.31 m0
mass y, M-L (c axis): 0.33 m0
mass z, M-Gamma: 0.58 m0
permittivity across c: 9.7
permittivity along c: 10.0
geometric-mean permittivity: 9.799
AXIAL PROBLEM
inverse mass x: 3.2258 1/m0
inverse mass y: 3.0303 1/m0
mean transverse mass m_t: 0.31969 m0
(ax-ay)/(ax+ay): 0.03125
m_t/m_z: 0.5512
effective Bohr radius: 1.622 nm
effective Rydberg: 45.299 meV
beta = b^2/a^2: 0.6870
shape integral I(beta): 1.03500
radius a: 3.010 nm
radius b: 2.495 nm
2p+- binding, ellipsoid: 12.631 meV
2p+- binding, diagonalized: 12.633 meV
T_perp, ellipsoid: 10.521 meV
T_perp, diagonalized: 10.516 meV
SPLITTING E(2px)-E(2py)
spherical formula with m_t: 0.2831 meV
ellipsoid formula: 0.3288 meV
first order, diagonalized T_perp: 0.3286 meV
full three-mass diagonalization: 0.3288 meV
same, converted: 2.65 cm^-1
full/first order - 1 at mass contrast 0.2: 2.51 %
2p0 below mean 2p+-: 3.31 meV
next coupled level above 2p+-: 6.96 meV
NEGLECTED EFFECTS
splitting with anisotropic permittivity, full: 0.4897 meV
same, ellipsoid formula: 0.4893 meV
isotropic splitting if mass y is 0.01 lower: 0.1651 meV
second band above first (rough): 120 meV
nonparabolicity, crude scale: 1.08 meV
donor density: 1e+15 cm^-3
mean-spacing radius: 62.0 nm
ionized-neighbour quadrupole splitting: 0.025 meV
kT at 10 K: 0.86 meV
kT at 300 K: 25.9 meV
```
